# Uniform adsorption-energy distributions and the conditions for a Temkin isotherm: test program

```python
"""Langmuir adsorption averaged over a uniform distribution of binding energies.

Result under test:
    Theta = (1/w) ln[(1 + K2 P)/(1 + K1 P)],   w = (E2 - E1)/(k T),
    Theta ~ (1/w) ln(K2 P)  when  K1 P << 1 << K2 P  (Temkin form; needs w >> 1).
P: pressure (Torr); T: temperature (K); E: binding energy (eV, positive);
K(E) = K0 exp(E/kT): Langmuir constant (1/Torr); K1, K2: its values at E1, E2;
K0 = sticking * site area / (nu sqrt(2 pi m k T)); nu: desorption prefactor (1/s).
The inputs are illustrative, chosen with molecular water on hydroxylated alumina in
mind. nu = 1e13 1/s is a conventional value; with the sticking and site area used
here, it implies a nearly free adsorbate, and water held at localized sites can have
a much larger nu and so a lower coverage.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, logit

KB = const.k / const.e                 # eV/K
TORR = const.torr                      # Pa
MASS_U = 18.015                        # water, atomic mass units
MASS = MASS_U * const.atomic_mass      # kg
AREA_NM2 = 0.1
STICKING = 1.0
NU = 1e13
E1, E2 = 0.5, 1.1
T0 = 450.0
P_OP = 0.1                             # operating pressure, Torr
P_SAT = 7e3                            # rough vapour pressure of water at 450 K, Torr

W = E2 - E1
EM = 0.5 * (E1 + E2)
kT = KB * T0
w = W / kT


def arrival_rate(T):
    """Sticking impacts on one site, per second and per Torr."""
    flux = TORR / np.sqrt(2 * np.pi * MASS * const.k * T)
    return STICKING * AREA_NM2 * 1e-18 * flux


def log_KP(E, P, T=T0, nu=NU):
    return np.log(arrival_rate(T) / nu * P) + E / (KB * T)


def averaged(P, T=T0, nu=NU, lo=E1, hi=E2, vacant=False):
    """Direct integral of the single-site law over the energies."""
    sign = -1.0 if vacant else 1.0
    front = -log_KP(0.0, P, T, nu) * KB * T
    inner = [front + s * KB * T for s in (-8, 0, 8)]
    edges = [lo] + [e for e in inner if lo < e < hi] + [hi]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        total += quad(lambda E: expit(sign * log_KP(E, P, T, nu)),
                      a, b, epsabs=0, epsrel=1e-10, limit=200)[0]
    return total / (hi - lo)


def closed(P, T=T0, nu=NU, lo=E1, hi=E2):
    upper = np.logaddexp(0, log_KP(hi, P, T, nu))
    lower = np.logaddexp(0, log_KP(lo, P, T, nu))
    return KB * T / (hi - lo) * (upper - lower)


def temkin(P):
    return log_KP(E2, P) / w


def log_slope(function, P, h=1e-3):
    """Numerical derivative with respect to ln P."""
    return (function(P * np.exp(h)) - function(P * np.exp(-h))) / (2 * h)


K0 = arrival_rate(T0) / NU
K1, K2 = K0 * np.exp(E1 / kT), K0 * np.exp(E2 / kT)
P_mid = 1 / np.sqrt(K1 * K2)

# Gas flux from the Maxwell velocity distribution
sigma_v = np.sqrt(const.k * T0 / MASS)
mean_outward = quad(lambda v: v * np.exp(-v**2 / (2 * sigma_v**2))
                    / (sigma_v * np.sqrt(2 * np.pi)), 0, 12 * sigma_v)[0]
flux_rate = STICKING * AREA_NM2 * 1e-18 * TORR / (const.k * T0) * mean_outward
assert abs(flux_rate / arrival_rate(T0) - 1) < 1e-8

# Stationary state and relaxation of one site from its rate matrix
for energy in (0.7, 0.8, 0.9):
    up, down = flux_rate * P_OP, NU * np.exp(-energy / kT)
    values, vectors = np.linalg.eig(np.array([[-up, down], [up, -down]]))
    still = np.argmin(abs(values))
    occupied = vectors[1, still] / vectors[:, still].sum()
    assert abs(occupied - expit(log_KP(energy, P_OP))) < 1e-8
    assert abs(-values[1 - still] / (up + down) - 1) < 1e-9

# Closed formula against the energy integral, for several widths and temperatures
worst = 0.0
for T in (350.0, 450.0, 600.0):
    for lo, hi in ((0.5, 1.1), (0.75, 0.85), (0.3, 1.4)):
        for P in 10.0 ** np.arange(-7, 4, 2):
            worst = max(worst, abs(averaged(P, T, NU, lo, hi)
                                   - closed(P, T, NU, lo, hi)))
assert worst < 1e-9

# Low pressure, high pressure (formal values) and narrow distribution
P_low, P_high = 1e-12, 1e9
assert abs(averaged(P_low) / (P_low * (K2 - K1) / w) - 1) < 1e-6
assert abs(averaged(P_high, vacant=True)
           / ((1 / K1 - 1 / K2) / (w * P_high)) - 1) < 1e-6
narrow = averaged(P_OP, lo=EM - 0.005 * kT, hi=EM + 0.005 * kT)
assert abs(narrow - expit(log_KP(EM, P_OP))) < 1e-5

# Temkin error: exact expression and bound
for P in 10.0 ** np.linspace(-6, 3, 19):
    error = temkin(P) - averaged(P)
    exact_error = (np.log1p(K1 * P) - np.log1p(1 / (K2 * P))) / w
    assert abs(error - exact_error) < 1e-9
    assert abs(error) <= max(K1 * P, 1 / (K2 * P)) / w + 1e-10

# Midpoint, slope and width of the linear window
assert abs(averaged(P_mid) - 0.5) < 1e-9
assert abs(log_slope(averaged, P_mid) * w - np.tanh(w / 4)) < 1e-5
for x in (-6.0, 2.0, 8.0):
    formula = np.sinh(w / 2) / (np.cosh(x) + np.cosh(w / 2))
    assert abs(log_slope(averaged, P_mid * np.exp(x)) * w - formula) < 1e-5
DELTA = 0.05
x_edge = np.arccosh(np.sinh(w / 2) / (1 - DELTA) - np.cosh(w / 2))
x_found = brentq(lambda x: log_slope(averaged, P_mid * np.exp(x)) * w
                 - (1 - DELTA), 0, 12)
assert abs(x_edge - x_found) < 1e-3
w_min = 4 * np.arctanh(1 - DELTA)
for factor, reaches in ((0.98, False), (1.02, True)):
    half = 0.5 * factor * w_min * kT
    central = log_slope(lambda P: averaged(P, lo=EM - half, hi=EM + half), P_mid)
    assert (central * factor * w_min > 1 - DELTA) == reaches

# Inverse isotherm and isosteric heat
heats = {}
for theta in (0.1, 0.3, 0.5, 0.7, 0.9):
    grow = np.exp(w * theta)
    assert abs(averaged((grow - 1) / (K2 - K1 * grow)) - theta) < 1e-9

    def log_pressure(T):
        return brentq(lambda y: averaged(np.exp(y), T) - theta, -30, 20,
                      xtol=1e-12)
    numerical = KB * T0**2 * (log_pressure(T0 + 0.5) - log_pressure(T0 - 0.5))
    simple = E2 + kT / 2 - W * theta
    full = simple - W * (theta / np.expm1(w * theta)
                         - (1 - theta) / np.expm1(w * (1 - theta)))
    assert abs(numerical - full) < 2e-5
    heats[theta] = (numerical, simple)

# Identical sites with mean-field repulsion: energy E2 - W*theta
def repulsive(P):
    return brentq(lambda t: logit(t) + w * t - log_KP(E2, P),
                  1e-12, 1 - 1e-12, xtol=1e-14)


slope_repulsive = log_slope(repulsive, P_mid)
assert abs(slope_repulsive * (w + 4) - 1) < 1e-5

# Effects left out, sized by direct sums over site energies
nodes, weights = np.polynomial.legendre.leggauss(200)
energies, weights = EM + 0.5 * W * nodes, 0.5 * weights


def lateral(P, u):
    """Random sites; every energy is lowered by u times the mean coverage."""
    return brentq(lambda t: weights @ expit(log_KP(energies - u * t, P)) - t,
                  0, 1, xtol=1e-14)


for u in (-0.1, 0.1):
    slope_u = log_slope(lambda P: lateral(P, u), P_OP)
    assert abs(slope_u * (w + u / kT) - 1) < 0.03   # finite-width blur

spread = W / np.sqrt(12)


def density(E):
    return np.exp(-(E - EM)**2 / (2 * spread**2)) / (spread * np.sqrt(2 * np.pi))


def gaussian(P):
    return quad(lambda E: density(E) * expit(log_KP(E, P)),
                EM - 8 * spread, EM + 8 * spread, epsabs=1e-12, limit=200)[0]


front_op = -log_KP(0.0, P_OP) * kT
z2 = ((front_op - EM) / spread)**2
blurred = kT * density(front_op) * (1 + np.pi**2 / 6 * (kT / spread)**2 * (z2 - 1))
slope_gauss = log_slope(gaussian, P_OP)
assert abs(slope_gauss / blurred - 1) < 0.02         # next order in (kT/spread)^2

NU_RATIO = 100.0


def trending(P):
    nu_sites = NU * NU_RATIO ** ((energies - EM) / W)
    return weights @ expit(log_KP(energies, P, nu=nu_sites))


w_eff = w - np.log(NU_RATIO)
slope_trend = log_slope(trending, P_mid)
assert abs(slope_trend * w_eff - np.tanh(w_eff / 4)) < 1e-5


def dissociative(P):
    return weights @ expit(0.5 * log_KP(energies, P))


slope_diss = log_slope(dissociative, P_mid)
assert abs(slope_diss * w - np.tanh(w / 8)) < 1e-5

theta_op = averaged(P_OP)
decade = np.log(10)
P_lo, P_hi = P_mid * np.exp(-x_edge), P_mid * np.exp(x_edge)


def settle_time(P):
    return 1 / (arrival_rate(T0) * P + NU * np.exp(-E2 / kT))


print(f"Inputs: T = {T0:.0f} K, E1 = {E1} eV, E2 = {E2} eV, nu = {NU:.0e} 1/s")
print(f"Inputs: site area = {AREA_NM2} nm2, sticking = {STICKING}, mass = {MASS_U} u")
print(f"kT = {kT:.5f} eV; W = {W:.2f} eV; w = W/kT = {w:.3f}")
print(f"Site arrival rate = {arrival_rate(T0):.4e} 1/(s Torr)")
print(f"K0 = {K0:.4e} 1/Torr")
print(f"K1 = {K1:.4e} 1/Torr; K2 = {K2:.4e} 1/Torr")
print(f"1/K2 = {1/K2:.3e} Torr; 1/K1 = {1/K1:.3e} Torr")
print(f"P_mid = {P_mid:.4e} Torr = {P_mid*TORR:.3f} Pa")
print(f"Largest |closed formula - integral| = {worst:.1e}")
print("P (Torr) | coverage by integral | closed formula | Temkin")
for P in (1e-6, 1e-5, 1e-3, 1e-2, 1e-1, 1.0, 100.0):
    print(f"{P:.0e} | {averaged(P):.5f} | {closed(P):.5f} | {temkin(P):.5f}")
print(f"K1 P = {K1*P_OP:.3e}, K2 P = {K2*P_OP:.3e} at P = {P_OP} Torr")
print(f"Temkin minus integral at {P_OP} Torr = {temkin(P_OP)-theta_op:.2e}")
print(f"Filling front E* at {P_OP} Torr = {front_op:.4f} eV")
print(f"Temkin slope 1/w = {1/w:.5f} per ln P = {decade/w:.4f} per decade")
print(f"Central slope / Temkin slope = {np.tanh(w/4):.5f}")
print(f"Window with slope within {DELTA:.0%}: {P_lo:.3e} to {P_hi:.3e} Torr")
print(f"Window width = {2*x_edge/decade:.2f} decades")
print(f"Coverage at window ends = {averaged(P_lo):.4f}, {averaged(P_hi):.4f}")
print(f"Least w for such a window = {w_min:.3f}; least W = {w_min*kT:.4f} eV")
print("Coverage | isosteric heat (eV) | linear heat formula (eV)")
for theta, (numerical, simple) in heats.items():
    print(f"{theta:.1f} | {numerical:.4f} | {simple:.4f}")
print(f"Mean-field repulsion, central slope = {slope_repulsive*decade:.4f} per decade")
print(f"Effects left out; reference coverage at {P_OP} Torr = {theta_op:.4f}")
for u in (0.1, -0.1):
    print(f"Lateral energy {u:+.1f} eV (+ repels): coverage = {lateral(P_OP, u):.4f}")
print(f"Gaussian energies, std {spread:.4f} eV: coverage = {gaussian(P_OP):.4f}")
print(f"Gaussian slope at {P_OP} Torr = {slope_gauss*decade:.4f} per decade")
print(f"Common nu = 1e15 1/s: coverage = {averaged(P_OP, nu=1e15):.4f}")
print(f"nu rising {NU_RATIO:.0f}-fold from E1 to E2: coverage = {trending(P_OP):.4f}")
print(f"Same trend: w_eff = {w_eff:.3f}, slope = {slope_trend*decade:.4f} per decade")
print(f"Dissociation into pairs: coverage = {dissociative(P_OP):.4f}")
print(f"Dissociation, central slope = {slope_diss*decade:.4f} per decade")
print(f"Multilayer scale P/Psat (Psat ~ {P_SAT:.0f} Torr, rough) = {P_OP/P_SAT:.1e}")
for T in (400.0, 500.0):
    print(f"Coverage at {T:.0f} K and {P_OP} Torr = {averaged(P_OP, T):.4f}")
print(f"Settling time, strongest site, {P_OP} Torr = {settle_time(P_OP):.2e} s")
print(f"Settling time, strongest site, window low end = {settle_time(P_lo):.2e} s")
print(f"Residence time, strongest site = {np.exp(E2/kT)/NU:.3f} s")
print(f"Residence time, weakest site = {np.exp(E1/kT)/NU:.2e} s")
print("checks complete")
```

Printed output:

```
Inputs: T = 450 K, E1 = 0.5 eV, E2 = 1.1 eV, nu = 1e+13 1/s
Inputs: site area = 0.1 nm2, sticking = 1.0, mass = 18.015 u
kT = 0.03878 eV; W = 0.60 eV; w = W/kT = 15.473
Site arrival rate = 3.9014e+05 1/(s Torr)
K0 = 3.9014e-08 1/Torr
K1 = 1.5523e-02 1/Torr; K2 = 8.1411e+04 1/Torr
1/K2 = 1.228e-05 Torr; 1/K1 = 6.442e+01 Torr
P_mid = 2.8130e-02 Torr = 3.750 Pa
Largest |closed formula - integral| = 4.4e-16
P (Torr) | coverage by integral | closed formula | Temkin
1e-06 | 0.00506 | 0.00506 | -0.16211
1e-05 | 0.03849 | 0.03849 | -0.01329
1e-03 | 0.28513 | 0.28513 | 0.28434
1e-02 | 0.43323 | 0.43323 | 0.43316
1e-01 | 0.58188 | 0.58188 | 0.58197
1e+00 | 0.72979 | 0.72979 | 0.73079
1e+02 | 0.96786 | 0.96786 | 1.02842
K1 P = 1.552e-03, K2 P = 8.141e+03 at P = 0.1 Torr
Temkin minus integral at 0.1 Torr = 9.23e-05
Filling front E* at 0.1 Torr = 0.7508 eV
Temkin slope 1/w = 0.06463 per ln P = 0.1488 per decade
Central slope / Temkin slope = 0.99913
Window with slope within 5%: 2.334e-04 to 3.390e+00 Torr
Window width = 4.16 decades
Coverage at window ends = 0.1936, 0.8064
Least w for such a window = 7.327; least W = 0.2841 eV
Coverage | isosteric heat (eV) | linear heat formula (eV)
0.1 | 1.0432 | 1.0594
0.3 | 0.9376 | 0.9394
0.5 | 0.8194 | 0.8194
0.7 | 0.7011 | 0.6994
0.9 | 0.5956 | 0.5794
Mean-field repulsion, central slope = 0.1182 per decade
Effects left out; reference coverage at 0.1 Torr = 0.5819
Lateral energy +0.1 eV (+ repels): coverage = 0.4988
Lateral energy -0.1 eV (+ repels): coverage = 0.6976
Gaussian energies, std 0.1732 eV: coverage = 0.6040
Gaussian slope at 0.1 Torr = 0.1845 per decade
Common nu = 1e15 1/s: coverage = 0.2851
nu rising 100-fold from E1 to E2: coverage = 0.6154
Same trend: w_eff = 10.868, slope = 0.2100 per decade
Dissociation into pairs: coverage = 0.5784
Dissociation, central slope = 0.1427 per decade
Multilayer scale P/Psat (Psat ~ 7000 Torr, rough) = 1.4e-05
Coverage at 400 K and 0.1 Torr = 0.7239
Coverage at 500 K and 0.1 Torr = 0.4393
Settling time, strongest site, 0.1 Torr = 2.56e-05 s
Settling time, strongest site, window low end = 1.04e-02 s
Residence time, strongest site = 0.209 s
Residence time, weakest site = 3.98e-08 s
checks complete
```
